\section*{IGBT Tail Charge with Linear Bulk and Quadratic Emitter Recombination}

\section{Two decay times from one lifetime}

In the silicon carbide IGBT model computed below, with high injection and a triangular carrier profile, the stored charge of the tail starts with a local decay time of $2.2\,\mu\mathrm{s}$. Twelve microseconds later the local decay time is $5.5\,\mu\mathrm{s}$. The bulk lifetime is held at $6.0\,\mu\mathrm{s}$ throughout, so the change must come from a second loss that weakens as the charge disappears. That loss is recombination in the emitter, whose rate is quadratic in the carrier density.

The setting is an n-channel IGBT after its MOS channel has closed and its voltage has reached a clamped value. The undepleted base occupies $0<x<W$. The p$^+$ emitter, at the collector terminal, lies at $x<0$, and the depletion layer begins at $x=W$. Current density is positive along $+x$. The assumptions are:

(A1) The base is quasi-neutral and in high injection, $n=p$, with constant diffusion coefficients $D_n,D_p$ and recombination rate $p/\tau$, where $\tau$ is the high-injection lifetime.

(A2) $W$ is fixed. At the depletion edge $p(W,t)=0$, and no electrons enter there: $J_n(W,t)=0$.

(A3) The emitter is uniform, much thicker than its electron diffusion length $L_E$, in low injection, and follows the base without delay. There is no buffer layer.

(A4) The base profile keeps the triangular shape $p=p_0(t)(1-x/W)$.

Assumption (A4) is justified, and its error found, in Lemma 3 and the remark after it. Let $Q=q\int_0^W p\,dx$ be the excess charge of one carrier type per unit area.

\section{Theorem}

Under (A1)--(A4) there is an emitter coefficient $h$, given in Lemma 2, such that
\begin{equation}
\frac{dQ}{dt}=-\frac{Q}{\tau}-\frac{Q^2}{\tau Q_c},\qquad Q_c=\frac{qW^2}{4h\tau}.
\label{ode}
\end{equation}
With $Q(0)=Q_0$ and $r=Q_0/Q_c$, the solution is
\begin{equation}
Q(t)=\frac{Q_0e^{-t/\tau}}{1+r\left(1-e^{-t/\tau}\right)}.
\label{law}
\end{equation}
The local decay time
\begin{equation}
\tau_{\rm loc}=-\frac{Q}{dQ/dt}=\frac{\tau}{1+Q/Q_c}
\label{local}
\end{equation}
rises steadily from $\tau/(1+r)$ towards $\tau$.

``Faster than exponential'' therefore means faster than $e^{-t/\tau}$. On a logarithmic plot the curve is steepest at the start and then flattens.

\section{Lemmas}

\subsection{Lemma 1: charge balance}

\emph{For any profile shape, (A1) and (A2) give}
\begin{equation}
\frac{dQ}{dt}=-\frac{Q}{\tau}-J_n(0,t).
\label{balance}
\end{equation}

\emph{Proof.} Electron continuity reads $\partial_t p=q^{-1}\partial_xJ_n-p/\tau$. Multiply by $q$ and integrate over the base. The current term gives $J_n(W)-J_n(0)$, and $J_n(W)=0$. A positive $J_n(0)$ means electrons moving towards $-x$, into the emitter, so it removes charge. $\square$

\subsection{Lemma 2: the quadratic emitter loss}

\emph{Under (A3), with $p_0=p(0,t)$,}
\begin{equation}
J_n(0,t)=qhp_0^2,\qquad h=\frac{D_E}{L_Ep_E}\,e^{\Delta E/kT}.
\label{h}
\end{equation}
Here $p_E$ is the hole density in the emitter, $D_E$ its electron diffusion coefficient, and $\Delta E$ its gap narrowing.

\emph{Proof.} The quasi-Fermi levels are flat across the junction. With Boltzmann statistics their separation $\Delta F$ fixes the product of densities on each side:
\begin{align}
p_0^2&=n_i^2e^{\Delta F/kT}&&\text{(base, where }n=p),\\
n_Ep_E&=n_i^2e^{\Delta E/kT}e^{\Delta F/kT}&&\text{(emitter)}.
\end{align}
Division gives the electron density at the emitter edge, $n_E=p_0^2e^{\Delta E/kT}/p_E$. Inside the emitter $D_En''=n/\tau_E$, where $\tau_E$ is the electron lifetime. The solution that vanishes deep inside is $n_Ee^{x/L_E}$ with $L_E=\sqrt{D_E\tau_E}$. Its diffusion current at $x=0$ is $qD_En_E/L_E$, which is (\ref{h}). $\square$

The square appears because high injection ties both densities in the base to $p_0$. The emitter responds to their product.

\subsection{Lemma 3: why the profile is triangular}

\emph{For $h=0$ the triangle is an exact decaying solution for any ratio of $W$ to the diffusion length. Other shapes relax to it. Apart from the common factor $e^{-t/\tau}$, the slowest deviation decays as $e^{-4\pi^2Dt/W^2}$, possibly multiplied by $t$, where $D=2D_nD_p/(D_n+D_p)$.}

\emph{Proof.} The two currents in the base are
\begin{align}
J_n&=q\mu_npE+qD_np',\\
J_p&=q\mu_ppE-qD_pp'.
\end{align}
Their sum $J$ gives
\begin{equation}
qpE=\frac{J-q(D_n-D_p)p'}{\mu_n+\mu_p}.
\end{equation}
Insert this in $J_n$. By the Einstein relation, $\mu_n/(\mu_n+\mu_p)=D_n/(D_n+D_p)$, so
\begin{align}
J_n&=\frac{D_n}{D_n+D_p}J+q\left[D_n-\frac{D_n(D_n-D_p)}{D_n+D_p}\right]p'\nonumber\\
&=\frac{D_n}{D_n+D_p}J+qDp'.
\label{jn}
\end{align}
Quasi-neutrality makes $J$ independent of $x$, and continuity becomes $\partial_tp=Dp''-p/\tau$. Setting $J_n(W)=0$ in (\ref{jn}) gives
\begin{equation}
J=-\frac{D_n+D_p}{D_n}\,qDp'(W)=-2qD_pp'(W).
\label{current}
\end{equation}
Subtracting (\ref{jn}) at $x=W$ from (\ref{jn}) at $x=0$ removes $J$:
\begin{equation}
D\left[p'(0)-p'(W)\right]=hp_0^2.
\label{nonlocal}
\end{equation}

For $h=0$ the end slopes are equal. The triangle satisfies this, vanishes at $W$, and has $p''=0$, so it decays as $e^{-t/\tau}$ without change of shape.

For a general start write $p=e^{-t/\tau}v$, so that $\partial_tv=Dv''$. Split $v$ into parts even and odd about the middle of the base:
\begin{equation}
v_\pm(x)=\tfrac12\left[v(x)\pm v(W-x)\right].
\end{equation}
Equal end slopes of $v$ give $v_+'(0)=v_+'(W)=0$. The even part is therefore its conserved mean $m$ plus terms $\cos(2\pi jx/W)$, $j\ge1$, decaying at rates $4\pi^2j^2D/W^2$. The condition $v(W)=0$ gives $v_-(0)=v_+(0)$ and $v_-(W)=-v_+(W)$. The odd part thus follows the straight line $v_+(0,t)(1-2x/W)$, apart from terms $\sin(2\pi jx/W)$ with the same set of rates. These terms are driven by the change of $v_+(0,t)$ at their own rates, which can produce a factor $t$. In the end $v\to m+m(1-2x/W)=2m(1-x/W)$, the triangle. $\square$

\subsection{Remark: the shape error for finite $h$}

Put $y=1-x/W$ and $p=p_0y+\delta$, with $\delta=0$ at both ends. To leading order the triangle obeys
\begin{equation}
\frac{dp_0}{dt}+\frac{p_0}{\tau}=-\frac{2h}{W}p_0^2.
\end{equation}
The diffusion equation then requires
\begin{equation}
\frac{D}{W^2}\frac{d^2\delta}{dy^2}=-\frac{2hp_0^2}{W}\,y,
\qquad
\delta=\frac{hp_0^2W}{3D}\,(y-y^3).
\end{equation}
Since $\int_0^1(y-y^3)\,dy=1/4$,
\begin{equation}
Q=\frac{qp_0W}{2}\left(1+\frac{hp_0W}{6D}\right)
\label{shape}
\end{equation}
to first order. The profile bulges because the emitter drains it at one end. At given $Q$ the density $p_0$ is lower than in a triangle, so (\ref{ode}) somewhat overstates the emitter loss. The terms $\partial_t\delta+\delta/\tau$ were dropped here. In the late tail $\delta\propto e^{-2t/\tau}$, and keeping them multiplies the correction in (\ref{shape}) by $12[1/k^2-\cot(k/2)/(2k)]$ with $k=W/\sqrt{D\tau}<2\pi$. The factor is 1.01 in the example below ($k=0.82$), 1.19 for $k=3$ and 2.1 for $k=5$. Assumption (A4) needs $hp_0W/(6D)\ll1$, $k$ well below $2\pi$, and a start after the initial shape has relaxed.

\section{Proof of the theorem}

The triangle has area $p_0W/2$, hence $p_0=2Q/(qW)$. Lemmas 1 and 2 give
\begin{equation}
\frac{dQ}{dt}=-\frac{Q}{\tau}-qh\left(\frac{2Q}{qW}\right)^2
=-\frac{Q}{\tau}-\frac{4h}{qW^2}Q^2 .
\end{equation}
The last coefficient equals $1/(\tau Q_c)$, which proves (\ref{ode}).

Now set $u=1/Q$. Then
\begin{equation}
\frac{du}{dt}=-\frac{1}{Q^2}\frac{dQ}{dt}=\frac{u}{\tau}+\frac{1}{\tau Q_c}
=\frac1\tau\left(u+\frac1{Q_c}\right).
\end{equation}
The bracket grows as $e^{t/\tau}$, so
\begin{equation}
\frac1Q+\frac1{Q_c}=\left(\frac1{Q_0}+\frac1{Q_c}\right)e^{t/\tau}.
\label{inverse}
\end{equation}
Multiplying by $Q_0$ gives $Q_0/Q=(1+r)e^{t/\tau}-r=e^{t/\tau}[1+r(1-e^{-t/\tau})]$, and its reciprocal is (\ref{law}).

Dividing (\ref{ode}) by $-Q$ gives the relative decay rate
\begin{equation}
-\frac{d\ln Q}{dt}=\frac1\tau+\frac{Q}{\tau Q_c}.
\label{rate}
\end{equation}
It exceeds $1/\tau$ while $Q>0$, and it falls with time because $Q$ falls. Its reciprocal is (\ref{local}), which equals $\tau/(1+r)$ at $t=0$ and tends to $\tau$ as $Q\to0$. $\square$

\section{Consequences and limits}

\subsection{Weak and strong emitter loss}

For $r\ll1$ the law reduces to $Q_0e^{-t/\tau}$. For $r\gg1$ and $t\ll\tau$ it becomes $Q_0/(1+rt/\tau)$, a hyperbola in which the bulk lifetime cancels, since $r/\tau=4hQ_0/(qW^2)$. This limit still needs (A4). Since $hp_0W/(6D)=rW^2/(12D\tau)$ at the start, it requires $1\ll r\ll12D\tau/W^2$. The upper end is about 18 in the example below, where at $r=10$ the diffusion equation gives a charge up to 33\,\% above the law.

As long as (A4) holds, the late tail is $Q\to Q_0e^{-t/\tau}/(1+r)$. The emitter leaves a reduced amplitude behind, but not a changed final lifetime. Equation (\ref{inverse}) also gives an upper bound that does not depend on the initial charge,
\begin{equation}
Q(t)<\frac{Q_c}{e^{t/\tau}-1}.
\end{equation}

The bound belongs to the triangular model. At large initial charge the emitter depletes the density near $x=0$, the triangle fails, and so does the bound: in the example below the diffusion equation exceeds it at $t=\tau$ by 7\,\% for $r=10$ and by a factor of two for $r=300$. These large values of $r$ probe the equations and not the device. Reached through the initial charge, $r=10$ means $p_0=3.5\times10^{17}\,\mathrm{cm^{-3}}$, where Auger recombination at $x=0$ is already half the linear rate, and $r=300$ means $p_0=10^{19}\,\mathrm{cm^{-3}}$, where $n_E$ would exceed $p_E$ and (A3) fails.

\subsection{Where the charge goes}

The bulk removes $\int_0^\infty Q\,dt/\tau$. With $z=1-e^{-t/\tau}$ and $dz=e^{-t/\tau}dt/\tau$,
\begin{equation}
Q_{\rm bulk}=\int_0^1\frac{Q_0\,dz}{1+rz}=\frac{Q_0}{r}\ln(1+r)=Q_c\ln(1+r).
\label{bulk}
\end{equation}
The emitter takes the remaining fraction $1-\ln(1+r)/r$. This is about $r/2$ for small $r$ and, within the triangular model, tends to one for large $r$. In the diffusion problem the emitter can do no more than hold the density at $x=0$ near zero, and from a triangular start its share then tends to $2\tanh(k/2)/k$ with $k=W/\sqrt{D\tau}$. This is 95\,\% in the example below, where the share is 70\,\% at $r=10$ and 91\,\% at $r=300$, against 76\,\% and 98\,\% from the law.

\subsection{Fall time and current}

Setting $Q=fQ_0$ in (\ref{inverse}) gives
\begin{equation}
t_f=\tau\ln\frac{1/f+r}{1+r}.
\label{tf}
\end{equation}
For the triangle $p'(W)=-p_0/W$, and (\ref{current}) becomes $J=2qD_pp_0/W=4D_pQ/W^2$. The current then follows the same law as the charge. By (\ref{rate}), the relative decay rate plotted against $J$ is a straight line whose intercept is $1/\tau$.

\section{Example: a thick 4H-SiC IGBT at 400 K}

The parameters are rough values for an n-channel device of the 15 kV class: $W=40\,\mu$m, $\tau=6.0\,\mu$s, base doping $N_D=3\times10^{14}\,\mathrm{cm^{-3}}$, a clamp at 3.5 kV, and $p_0=6\times10^{16}\,\mathrm{cm^{-3}}$ at the start of the tail. The emitter has $D_E=3.45\,\mathrm{cm^2/s}$ and $L_E=2.63\,\mu$m. Its aluminium acceptors are partly ionized and supply $p_E=2.43\times10^{18}\,\mathrm{cm^{-3}}$. With $\Delta E=20$ meV and $kT=34.5$ meV the narrowing factor is 1.79, so
\begin{equation}
h=\frac{3.45\times1.79}{2.63\times10^{-4}\times2.43\times10^{18}}\,\mathrm{\frac{cm^4}{s}}
=9.7\times10^{-15}\,\mathrm{\frac{cm^4}{s}} .
\end{equation}
The characteristic charge is
\begin{equation}
Q_c=\frac{1.602\times10^{-19}\,(4\times10^{-3})^2}{4\,(9.66\times10^{-15})(6\times10^{-6})}\,\mathrm{\frac{C}{cm^2}}
=11.1\,\mathrm{\frac{\mu C}{cm^2}} .
\end{equation}
The initial charge $qp_0W/2$ is $19.2\,\mu\mathrm{C/cm^2}$, so $r=1.74$. The initial decay time is $6.0/2.74=2.19\,\mu$s. At $t=2\tau$ the charge is $1.04\,\mu\mathrm{C/cm^2}$, and the decay time is $6.0/(1+1.04/11.06)=5.5\,\mu$s. These are the two times quoted at the outset.

The charge falls to 10\,\% after $6.0\ln(11.74/2.74)=8.7\,\mu$s. Without emitter loss, at the same $\tau$, this takes $13.8\,\mu$s. The bulk removes $11.06\ln2.74=11.1\,\mu\mathrm{C/cm^2}$ and the emitter 42\,\% of the total. The initial tail current is $10.8\,\mathrm{A/cm^2}$.

\subsection{How good is the triangle?}

The shape relaxation time $W^2/(4\pi^2D)$ is $0.10\,\mu$s, short against $2.19\,\mu$s. Settling takes several such times: for $h=0$, from the start $1-x^2/W^2$ or one with a steep drop at $W$, the current needs about $0.25$--$0.3\,\mu$s to come within 10\,\% of $4D_pQ/W^2$ and $0.5$--$0.6\,\mu$s to come within 1\,\%; a start peaked in the middle of the base needs $0.4$ and $0.7\,\mu$s. The correction in (\ref{shape}) is initially 9.7\,\%. A numerical solution of the diffusion equation with condition (\ref{nonlocal}), started from a triangle and followed for $4\tau$, gives a charge that departs from (\ref{law}) by at most 4.7\,\% of the law's value. In this solution the charge falls to 10\,\% after $9.0\,\mu$s and the emitter takes 40\,\% of it, against $8.7\,\mu$s and 42\,\% from the law. With $D$ ten times larger and all else fixed, the largest departure is 0.5\,\%, as expected of an error caused by finite diffusion speed. The current (\ref{current}) follows the law less closely and departs from it by up to 9.5\,\%. It is set by the slope at $x=W$, which begins to feel the emitter loss after about $0.1\,\mu$s and feels it fully after a few tenths of a microsecond. From then on the bulge steepens this slope, so that $J$ exceeds $4D_pQ/W^2$ by about $hp_0W/(6D)$: at $t=1\,\mu$s this gives 6.5\,\% and the excess of the charge over the law a further 2.8\,\%. From this start the current first decays at the bulk rate, and its shortest local decay time is $2.7\,\mu$s, near $t=0.7\,\mu$s. In the same solution at the true $D$, a straight line through the decay rates at $\tau$ and $2\tau$, plotted against charge, gives a lifetime of $5.98\,\mu$s.

\subsection{Can the final lifetime be seen?}

Base doping spoils this clean ending. Take equal electron and hole lifetimes $\tau/2$, so that their sum is $\tau$. Deep-trap recombination is then
\begin{equation}
R=\frac{p(p+N_D)}{(\tau/2)(2p+N_D)}\le\frac{p+N_D/2}{\tau},
\label{srh}
\end{equation}
where the inequality follows from $p(p+N_D)\le(p+N_D/2)^2$. The emitter loss becomes $hp_0(p_0+N_D)$. Keep the triangle, integrate the upper bound in (\ref{srh}), and divide by $p_0W/2$. With $p_c=W/(2h\tau)=3.45\times10^{16}\,\mathrm{cm^{-3}}$,
\begin{equation}
\frac{1}{\tau_{\rm loc}}\lesssim\frac1\tau\left(1+\frac{p_0}{p_c}+\frac{N_D}{p_0}+\frac{N_D}{p_c}\right).
\label{window}
\end{equation}
The right side is least at $p_0=\sqrt{N_Dp_c}=3.2\times10^{15}\,\mathrm{cm^{-3}}$, where it gives $6.0/1.195=5.0\,\mu$s. Integrating the full rate $R$ instead gives a longest decay time of $5.1\,\mu$s, at $p_0=2.8\times10^{15}\,\mathrm{cm^{-3}}$, a density that the undoped law (\ref{law}) reaches after about $13\,\mu$s and the doped base slightly sooner. Below this density the decay quickens again, to $3.0\,\mu$s at $p_0=N_D/100$.

These times refer to the charge. In a doped base the current is no longer proportional to it: where $J_n\approx0$ and $n=p+N_D$, the current is $J=-qD_p\,\partial_x[2p-N_D\ln(1+p/N_D)]$, which passes from $4D_pQ/W^2$ in high injection to $2D_pQ/W^2$ in low injection. While the base passes from one regime to the other, the current therefore decays faster than the charge, and a numerical solution of the doped diffusion problem gives it a longest decay time of $4.6\,\mu$s.

In this example, then, the local decay time never reaches $\tau$. For comparable electron and hole lifetimes it approaches $\tau$ closely only if $N_D\ll p_0\ll p_c$ for part of the tail. If the hole lifetime makes up nearly all of $\tau$, low injection does little harm: with an electron lifetime of $0.03\,\tau$ the charge decay time is still $5.8\,\mu$s at $p_0\ll N_D$, and the current settles to the same value, but late: its decay time is $4.9\,\mu$s at $t=12\,\mu$s, $5.1\,\mu$s at $24\,\mu$s, $5.5\,\mu$s at $36\,\mu$s and $5.8\,\mu$s only from about $60\,\mu$s on. The opposite asymmetry does more harm: with an electron lifetime of $0.8\,\tau$ the longest decay times are $4.9\,\mu$s for the charge and $4.4\,\mu$s for the current, and the late decay time falls to the hole lifetime, $1.2\,\mu$s. Extrapolation suffers too. With (\ref{window}) as an estimate, and the charges taken from the undoped law (\ref{law}), the rates at $\tau$ and $2\tau$ are $1.34/\tau$ and $1.20/\tau$, at charges $0.305\,Q_c$ and $0.094\,Q_c$. Their line meets the axis near $1.13/\tau$, which would be read as a lifetime of about $5.3\,\mu$s. The same construction applied to the current of the doped base, which is the measured quantity, gives about $4.8\,\mu$s.

\subsection{Comparison with a real device}

The base and the depletion layer of $112\,\mu$m add up to $152\,\mu$m, a plausible thickness for the 15 kV class. The clamp is low for that class. Since the depletion width grows as the square root of voltage, a clamp near $3.5\,(152/112)^2\approx6.4$ kV would leave no undepleted base, and the model would fail. A lifetime of $6\,\mu$s is long for 4H-SiC and presumes material treated to raise it. The peak field of 0.63 MV/cm is well below breakdown, roughly 2 MV/cm. Without a buffer the structure punches through near 6.4 kV; devices of this thickness block more only with a buffer layer. That layer, which (A3) excludes, would change the emitter loss; its effect is not sized here.

Several other omissions can be sized:

Bimolecular recombination $Bp^2$ integrates over the triangle to $Bp_0^2W/3$, so it adds $BW/3$ to $h$. With the rough value $B=1.5\times10^{-12}\,\mathrm{cm^3/s}$ this is 21\,\% of $h$. It raises $r$ to 2.10 and lowers the initial decay time to $6.0/3.10=1.9\,\mu$s, without changing the form of the law. Auger recombination at the initial $p_0$ is about 1.5\,\% of the linear bulk rate.

Holes crossing the depletion layer add to its positive charge and narrow it. If they moved at the saturation velocity of $10^7$ cm/s throughout, the narrowing would be $1.2\,\mu$m at the initial current. They are slower in the low-field part of the layer, and a field-dependent velocity raises the narrowing to 3.1--3.8\,$\mu$m, depending on the velocity--field law assumed. This is 8--9\,\% of $W$, or 16--20\,\% in $Q_c$ through $W^2$, so the fixed $W$ of (A2) is only a fair approximation early in the tail.

An emitter of thickness $w$ ending in an ohmic contact has the profile $n_E\sinh[(x+w)/L_E]/\sinh(w/L_E)$, which multiplies $h$ by $\coth(w/L_E)$. This raises $r$ to 1.8 for $w=5\,\mu$m and to 2.7 for $w=2\,\mu$m, so (A3) fails for thin emitters. The thick emitter stores 0.6\,\% of the base charge. Its hole density is 0.06 of the valence-band effective density, so degeneracy is weak. The gap narrowing is uncertain and enters $h$ exponentially: 40 meV in place of 20 meV would raise $r$ to about 3.1. The acceptor level matters as much, through $p_E$. It is taken as 0.15 eV for $5\times10^{19}\,\mathrm{cm^{-3}}$ acceptors; with all else fixed, 0.13 eV gives $r=1.3$ and 0.20 eV gives $r=3.5$, and doubling the valence-band effective density gives $r=1.2$.

Temperature also matters. At 300 K, with $D_E$, $L_E$ and $\Delta E$ held fixed, fewer acceptors are ionized, the narrowing factor $e^{\Delta E/kT}$ is larger, and $h$ rises to $3.0\times10^{-14}\,\mathrm{cm^4/s}$, about three times its value at 400 K. If $\tau$, $W$ and $p_0$ were also unchanged, $r$ would be 5.3. This figure is sensitive to what is held fixed: with $\tau\propto T$ and $\Delta E\propto p_E^{1/3}$, for instance, it would be about 3.3. The tail would start more steeply, and the triangular profile would be a poorer approximation. The numerical output lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
temperature = 400 K
base width W = 40 um, lifetime tau = 6.0 us
initial density p0 = 6.00e+16 cm^-3
base doping = 3.0e+14 cm^-3, clamp = 3500 V
base mobilities n, p = 500, 65 cm^2/Vs
Dn, Dp, D = 17.23, 2.24, 3.97 cm^2/s
diffusion length sqrt(D tau) = 48.8 um
acceptors = 5.0e+19 cm^-3, level = 0.15 eV
emitter gap narrowing = 20 meV
emitter mobility = 100 cm^2/Vs
emitter lifetime = 20 ns
emitter D_E = 3.45 cm^2/s, L_E = 2.63 um
emitter hole density = 2.43e+18 cm^-3
emitter edge electron density = 2.65e+15 cm^-3
emitter coefficient h = 9.657e-15 cm^4/s
Q0 = 19.23 uC/cm^2, Qc = 11.06 uC/cm^2
r = Q0/Qc = 1.738, pc = 3.45e+16 cm^-3
t/tau, Q (uC/cm^2), J (A/cm^2), local decay time (us):
  0.0  19.226  10.769  2.191
  0.5  6.925  3.879  3.690
  1.0  3.370  1.888  4.599
  2.0  1.040  0.582  5.485
  3.0  0.361  0.202  5.810
late-tail prefactor Q0/(1+r) = 7.02 uC/cm^2
time to 10 % = 8.73 us
time to 10 % without emitter = 13.82 us
charge lost in bulk = 11.14 uC/cm^2
charge lost in emitter = 8.08 uC/cm^2
emitter share of loss = 42.0 %
charge cap at t = tau, any Q0 = 6.44 uC/cm^2
shape relaxation time = 0.102 us
initial shape correction = 9.7 %
largest law error, full diffusion = 4.72 %
same with D ten times larger = 0.50 %
lifetime from rate-charge line = 5.980 us
bimolecular B (rough) = 1.5e-12 cm^3/s
bimolecular share relative to h = 20.7 %
Auger C (rough) = 7.0e-31 cm^6/s
Auger rate at p0 relative to 1/tau = 1.51 %
emitter stored charge / base charge = 0.58 %
depletion width = 111.8 um
hole saturation velocity (rough) = 1.0e+07 cm/s
depletion edge shift by holes = 1.23 um
peak field = 0.63 MV/cm
emitter holes / valence density = 0.063
h at 300 K, same D_E and L_E = 2.96e-14 cm^4/s
longest decay time with doping = 5.09 us
  reached at p0 = 2.75e+15 cm^-3, t = 12.9 us
decay time at p0 = N_D/100: 3.01 us
\end{verbatim}
